# Scaling the Kuramoto-Sivashinsky equation of a growing step: a program that tests the result

```python
"""Scaling of the Kuramoto-Sivashinsky (KS) equation of a growing step.

Result under test:
    zeta_t = -a zeta_xx - b zeta_xxxx + (V/2) zeta_x^2,  period L
becomes, with x0=sqrt(b/a), t0=b/a^2, h0=a/V,
    H_T = -H_XX - H_XXXX + (1/2) H_X^2,  period Lambda=L/x0.
zeta: step displacement; V: straight-step speed; a, b: linear coefficients.
The coefficients come from a one-sided isolated step with desorption.
x_s: desorption length; Gamma: capillary length; eps: drive above threshold.
Physical units: nm, s, eV, K.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp

# ---------- inputs: rough scales of very hot Si(111), and chosen values ----------
temperature = 1600.0
site_area = 0.064          # nm^2 per atom
stiffness = 0.2            # eV/nm
desorption_length = 2000.0 # nm
desorption_rate = 3.0      # equilibrium desorption, atoms per site per s
sublimation_energy = 4.5   # eV
coverage = 0.1             # equilibrium adatoms per site
site_spacing = 0.38        # nm
terrace_width = 20000.0    # nm
eps = 0.25
long_L, short_L = 72000.0, 20000.0

kT = boltzmann * temperature / charge
Gamma = stiffness * site_area / kT
transport = desorption_rate * desorption_length**2  # Omega*D*c_eq
sigma_c = 2 * Gamma / desorption_length
sigma = (1 + eps) * sigma_c
V = transport * sigma / desorption_length
a = transport * (sigma / 2 - Gamma / desorption_length)
b = transport * (sigma * desorption_length**2 / 8
                 + Gamma * desorption_length / 2)


def scales(a_, b_, v_):
    return np.sqrt(b_ / a_), b_ / a_**2, a_ / v_


x0, t0, h0 = scales(a, b, V)
Lam = long_L / x0

# ---------- diffusion problem on a curved step, solved by collocation ----------
# Here length is in x_s and speed in V.
capillary = Gamma / (sigma * desorption_length)


def curved_step_speed(amplitude, q, modes=12):
    x = (np.arange(modes) + 0.5) * np.pi / (modes * q)
    wave = np.arange(modes) * q
    decay = np.sqrt(1 + wave**2)
    z = amplitude * np.cos(q * x)
    slope = -amplitude * q * np.sin(q * x)
    curvature = amplitude * q**2 * np.cos(q * x) / (1 + slope**2)**1.5
    fall = np.exp(-np.outer(z, decay))
    basis = np.cos(np.outer(x, wave)) * fall
    coefficients = np.linalg.solve(basis, -1 + capillary * curvature)
    u_z = -(basis * decay) @ coefficients
    u_x = -(np.sin(np.outer(x, wave)) * fall * wave) @ coefficients
    return x, u_z - slope * u_x


def exact_rate(q):  # in units V/x_s, q in 1/x_s
    decay = np.sqrt(1 + q**2)
    return decay - 1 - decay * capillary * q**2


for q in (0.1, 0.3, 0.8):
    x, speed = curved_step_speed(1e-4, q)
    measured = 2 * np.mean(speed * np.cos(q * x)) / 1e-4
    assert abs(measured - exact_rate(q)) < 1e-6 * q**2
    if q == 0.1:
        a_unit = a / (V * desorption_length)
        b_unit = b / (V * desorption_length**3)
        # The next power of q is allowed one per cent of the fourth-order term.
        assert abs(measured - a_unit*q**2 + b_unit*q**4) < 0.01*b_unit*q**4

q_test, amp_test = 0.05, 0.2
_, speed = curved_step_speed(amp_test, q_test)
nonlinear_ratio = (np.mean(speed) - 1) / (0.25 * (amp_test * q_test)**2)
assert abs(nonlinear_ratio - 1) < 0.02

# ---------- symbolic scaling and uniqueness of the scales ----------
A, B, W, G, X, T, xs, ts = sp.symbols("A B W G X T xs ts", positive=True)
shape = sp.exp(T) * sp.sin(X) + T**2 * X**5
sx, st, sh = sp.sqrt(B / A), B / A**2, A / W
physical = sh * shape.subs({X: xs / sx, T: ts / st}, simultaneous=True)
residual = (sp.diff(physical, ts) + A*sp.diff(physical, xs, 2)
            + B*sp.diff(physical, xs, 4) - W*sp.diff(physical, xs)**2/2
            - G*sp.diff(physical, xs, 3))
residual = (residual * st / sh).subs({xs: sx*X, ts: st*T}, simultaneous=True)
canonical = (sp.diff(shape, T) + sp.diff(shape, X, 2) + sp.diff(shape, X, 4)
             - sp.diff(shape, X)**2/2 - G/sp.sqrt(A*B)*sp.diff(shape, X, 3))
assert sp.simplify(sp.expand(residual - canonical)) == 0

powers = np.array([[-2., 1., 0.], [-4., 1., 0.], [-2., 1., 1.]])
determinant = np.linalg.det(powers)
solved = np.exp(np.linalg.solve(powers, -np.log([a, b, V])))
assert abs(determinant) > 1
assert np.allclose(solved, [x0, t0, h0], rtol=1e-9)

# ---------- two different time integrators ----------
n_grid = 64
fraction = np.arange(n_grid) / n_grid
start = (0.1*np.cos(2*np.pi*fraction) + 0.07*np.sin(4*np.pi*fraction)
         + 0.03*np.cos(6*np.pi*fraction + 0.4))


def derivative_matrix(length, order):
    wave = 2*np.pi*np.fft.rfftfreq(n_grid, length/n_grid)
    factor = (1j*wave)**order
    if order % 2:
        factor[-1] = 0
    return np.fft.irfft(factor[:, None]*np.fft.rfft(np.eye(n_grid), axis=0),
                        n=n_grid, axis=0)


def linear_matrix(a_, b_, length):
    return -a_*derivative_matrix(length, 2) - b_*derivative_matrix(length, 4)


def physical_run(a_, b_, v_, length, scaled_time):
    _, time_unit, height_unit = scales(a_, b_, v_)
    first = derivative_matrix(length, 1)
    linear = linear_matrix(a_, b_, length)
    result = solve_ivp(
        lambda t, y: linear @ y + 0.5*v_*(first @ y)**2,
        (0, scaled_time*time_unit), height_unit*start, method="Radau",
        jac=lambda t, y: linear + v_*(first @ y)[:, None]*first,
        rtol=1e-7, atol=1e-8*height_unit, t_eval=[scaled_time*time_unit])
    assert result.success
    return result.y[:, -1] / height_unit


def scaled_run(length, initial, duration, dt):
    """Fourth-order exponential Runge-Kutta; averages use the second half."""
    wave = 2*np.pi*np.fft.rfftfreq(n_grid, length/n_grid)
    rate = wave**2 - wave**4
    derivative = 1j*wave
    derivative[-1] = 0
    circle = np.exp(1j*np.pi*(np.arange(1, 33)-0.5)/32)
    z = dt*rate[:, None] + circle
    full, half = np.exp(dt*rate), np.exp(dt*rate/2)
    q = dt*np.mean((np.exp(z/2)-1)/z, axis=1).real
    f1 = dt*np.mean((-4-z+np.exp(z)*(4-3*z+z**2))/z**3, axis=1).real
    f2 = dt*np.mean((2+z+np.exp(z)*(z-2))/z**3, axis=1).real
    f3 = dt*np.mean((-4-3*z-z**2+np.exp(z)*(4-z))/z**3, axis=1).real

    def nonlinear(v):
        return np.fft.rfft(0.5*np.fft.irfft(derivative*v, n=n_grid)**2)

    v = np.fft.rfft(initial)
    steps = int(round(duration/dt))
    variance, excess, peak, count = 0.0, 0.0, 0.0, 0
    for step in range(steps):
        nv = nonlinear(v)
        p = half*v + q*nv
        np_ = nonlinear(p)
        r = half*v + q*np_
        nr = nonlinear(r)
        s = half*p + q*(2*nr-nv)
        v = full*v + f1*nv + 2*f2*(np_+nr) + f3*nonlinear(s)
        if step >= steps//2 and step % 10 == 0:
            height = np.fft.irfft(v, n=n_grid)
            slope = np.fft.irfft(derivative*v, n=n_grid)
            variance += np.var(height)
            excess += 0.5*np.mean(slope**2)
            peak = max(peak, np.max(np.abs(slope)))
            count += 1
    return (np.fft.irfft(v, n=n_grid), np.sqrt(variance/count),
            excess/count, peak)


compare_time = 30.0
reference = scaled_run(Lam, start, compare_time, 0.02)[0]
a2, b2, V2 = 3.0, 50.0, 0.7
L2 = Lam*np.sqrt(b2/a2)
first_run = physical_run(a, b, V, long_L, compare_time)
second_run = physical_run(a2, b2, V2, L2, compare_time)
other_run = physical_run(a, 1.5*b, V, long_L, compare_time)
size = np.std(reference)
error_1 = np.sqrt(np.mean((first_run-reference)**2))/size
error_2 = np.sqrt(np.mean((second_run-reference)**2))/size
centred = reference-np.mean(reference)
contrast = np.sqrt(np.mean((other_run-np.mean(other_run)-centred)**2))/size
assert size > 0.5
assert error_1 < 1e-3 and error_2 < 1e-3
assert contrast > 0.1


# ---------- linear spectrum and the remaining parameter ----------
def rate_ratio(a_, b_, length):
    matrix = linear_matrix(a_, b_, length)
    rates = []
    for mode in (1, 2):
        wave = np.cos(2*np.pi*mode*fraction)
        rates.append(wave @ matrix @ wave/(wave @ wave))
    return rates[1]/rates[0]


y = (2*np.pi/Lam)**2
ratio = rate_ratio(a, b, long_L)
assert abs(ratio-4*(1-4*y)/(1-y)) < 1e-8
assert abs(ratio-rate_ratio(a2, b2, L2)) < 1e-8
ratio_other = rate_ratio(a, 1.5*b, long_L)
assert abs(ratio-ratio_other) > 0.05
matrix = linear_matrix(a, b, long_L)
eigenvalues = np.linalg.eigvalsh((matrix+matrix.T)/2)
growing_modes = np.count_nonzero(eigenvalues > 1e-6/t0)//2
assert growing_modes == int(np.floor(Lam/(2*np.pi)))

q_grid = np.linspace(0.001, 1.2, 200001)/x0
ks_rates = a*q_grid**2-b*q_grid**4
best = np.argmax(ks_rates)
wavelength, fastest = 2*np.pi*np.sqrt(2)*x0, 1/(4*t0)
assert abs(2*np.pi/q_grid[best]/wavelength-1) < 1e-4
assert abs(ks_rates[best]/fastest-1) < 1e-7
full_rates = V/desorption_length*exact_rate(q_grid*desorption_length)
full_best = np.argmax(full_rates)
assert 0 < full_best < len(q_grid)-1

# ---------- long runs ----------
start_2 = (0.2*np.sin(2*np.pi*fraction)+0.04*np.cos(4*np.pi*fraction+1)
           + 0.09*np.sin(6*np.pi*fraction+0.3))
run_1 = scaled_run(Lam, start, 400, 0.05)
run_2 = scaled_run(Lam, start_2, 400, 0.05)
short_run = scaled_run(short_L/x0, start, 100, 0.05)
assert np.std(short_run[0]) < 1e-6
assert min(run_1[1], run_2[1]) > 0.1

# ---------- sizes of neglected effects ----------
capillary_a = transport*Gamma/desorption_length
noise = capillary_a*kT/stiffness
scaled_noise = noise*t0/(h0**2*x0)
stable_q = 2*np.pi*5/long_L
damping = b*stable_q**4-a*stable_q**2
scaled_q = 2*np.pi*5/Lam
scaled_damping = scaled_q**4-scaled_q**2
assert damping > 0
assert np.isclose(noise/(long_L*damping),
                  h0**2*scaled_noise/(Lam*scaled_damping), rtol=1e-9)
mode_numbers = np.arange(1, 100001)
thermal_sum = np.sum(2*kT/(stiffness*long_L*(2*np.pi*mode_numbers/long_L)**2))
thermal_rms = np.sqrt(kT*long_L/(12*stiffness))
assert abs(np.sqrt(thermal_sum)/thermal_rms-1) < 1e-4
peak_slope = max(run_1[3], run_2[3])*h0/x0
slope_error = 1-(np.sqrt(1+peak_slope**2)-1)/(peak_slope**2/2)
flux_per_K = sublimation_energy/(kT*temperature)
temperature_margin = (sigma-sigma_c)/flux_per_K
upper_length = 9*desorption_length  # upper flux is one tenth of lower flux
barrier = kT*np.log(1+upper_length/site_spacing)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Area per atom", site_area, "nm^2")
show("Step stiffness", stiffness, "eV/nm")
show("Desorption length x_s", desorption_length, "nm")
show("Equilibrium desorption rate", desorption_rate, "1/s per site")
show("Drive above threshold eps", eps)
show("Capillary length Gamma", Gamma, "nm")
show("Omega D c_eq", transport, "nm^2/s")
show("Threshold supersaturation", sigma_c)
show("Used supersaturation", sigma)
show("Coefficient a", a, "nm^2/s")
show("Coefficient b", b, "nm^4/s")
show("Straight-step speed V", V, "nm/s")
show("Length scale x0", x0, "nm")
show("Time scale t0", t0, "s")
show("Time scale t0", t0/3600, "h")
show("Height scale h0", h0, "nm")
show("Scale determinant", determinant)
show("Long step L", long_L, "nm")
show("Long step Lambda", Lam)
show("Short step L", short_L, "nm")
show("Short step Lambda", short_L/x0)
show("Critical L = 2 pi x0", 2*np.pi*x0, "nm")
show("Growing Fourier wavenumbers, long step", growing_modes)
show("Fastest wavelength", wavelength, "nm")
show("Fastest growth time 4 t0", 1/fastest/3600, "h")
show("Rate ratio mode 2 / mode 1", ratio)
show("Same ratio with b raised by half", ratio_other)
show("Collocation / predicted nonlinear coefficient", nonlinear_ratio)
show("Relative mismatch, example coefficients", error_1, digits=2)
show("Relative mismatch, second coefficients", error_2, digits=2)
show("Relative point-by-point difference at other Lambda, shift included", contrast, digits=3)
for number, run in enumerate((run_1, run_2), 1):
    show(f"Start {number}, mean-square-averaged rms H", run[1], digits=4)
    show(f"Start {number}, rms step height", run[1]*h0, "nm", 4)
    show(f"Start {number}, scaled excess speed", run[2], digits=4)
    show(f"Start {number}, excess speed", run[2]*h0/t0, "nm/s", 4)
show("Short step final rms H", np.std(short_run[0]), digits=2)
show("Full linear / KS maximum growth rate", full_rates[full_best]/fastest)
show("Full linear fastest wavelength", 2*np.pi/q_grid[full_best], "nm")
show("Scaled thermal noise strength", scaled_noise, digits=3)
show("Equilibrium thermal rms wander on L", thermal_rms, "nm", 3)
show("Largest sampled physical slope, second half of long runs", peak_slope, digits=3)
show("Relative slope-term error at that slope", slope_error, digits=2)
show("Sublimation energy, rough", sublimation_energy, "eV")
show("Equilibrium flux change", 100*flux_per_K, "percent/K", 3)
show("Temperature rise that removes instability", 1000*temperature_margin, "mK", 3)
show("Edge barrier for upper/lower flux 0.1", barrier, "eV", 3)
show("Neighbour overlap at 20 um spacing",
     np.exp(-terrace_width/desorption_length), digits=2)
show("Quasi-static parameter V x_s/D at coverage 0.1", coverage*sigma, digits=2)
show("Third-derivative coefficient for scaled value 0.1",
     0.1*np.sqrt(a*b), "nm^3/s", 3)
print("tests ok")
```

Printed output:

```
Temperature: 1600 K
Thermal energy kT: 0.13788 eV
Area per atom: 0.064 nm^2
Step stiffness: 0.2 eV/nm
Desorption length x_s: 2000 nm
Equilibrium desorption rate: 3 1/s per site
Drive above threshold eps: 0.25
Capillary length Gamma: 0.092836 nm
Omega D c_eq: 1.2e+07 nm^2/s
Threshold supersaturation: 9.2836e-05
Used supersaturation: 0.00011605
Coefficient a: 139.25 nm^2/s
Coefficient b: 1.8103e+09 nm^4/s
Straight-step speed V: 0.69627 nm/s
Length scale x0: 3605.6 nm
Time scale t0: 93354 s
Time scale t0: 25.932 h
Height scale h0: 200 nm
Scale determinant: 2
Long step L: 72000 nm
Long step Lambda: 19.969
Short step L: 20000 nm
Short step Lambda: 5.547
Critical L = 2 pi x0: 22654 nm
Growing Fourier wavenumbers, long step: 3
Fastest wavelength: 32038 nm
Fastest growth time 4 t0: 103.73 h
Rate ratio mode 2 / mode 1: 2.6815
Same ratio with b raised by half: 1.9072
Collocation / predicted nonlinear coefficient: 0.99836
Relative mismatch, example coefficients: 4.1e-08
Relative mismatch, second coefficients: 4.2e-08
Relative point-by-point difference at other Lambda, shift included: 0.872
Start 1, mean-square-averaged rms H: 1.832
Start 1, rms step height: 366.5 nm
Start 1, scaled excess speed: 0.747
Start 1, excess speed: 0.0016 nm/s
Start 2, mean-square-averaged rms H: 1.849
Start 2, rms step height: 369.7 nm
Start 2, scaled excess speed: 0.7459
Start 2, excess speed: 0.001598 nm/s
Short step final rms H: 1.2e-17
Full linear / KS maximum growth rate: 1.055
Full linear fastest wavelength: 30781 nm
Scaled thermal noise strength: 0.249
Equilibrium thermal rms wander on L: 64.3 nm
Largest sampled physical slope, second half of long runs: 0.158
Relative slope-term error at that slope: 0.0062
Sublimation energy, rough: 4.5 eV
Equilibrium flux change: 2.04 percent/K
Temperature rise that removes instability: 1.14 mK
Edge barrier for upper/lower flux 0.1: 1.48 eV
Neighbour overlap at 20 um spacing: 4.5e-05
Quasi-static parameter V x_s/D at coverage 0.1: 1.2e-05
Third-derivative coefficient for scaled value 0.1: 5.02e+04 nm^3/s
tests ok
```
